# Conformal filling of digitised cavities from a thresholded wall-distance map

## Definitions and conventions

Let $S$ be the closed set occupied by solid, including the flat field surface around the mouth of the cavity. The gas is the rest of space, and the reservoir lies above the mouth. For a gas point $x$,

$$d(x)=\min_{q\in S}|x-q|$$

is the wall distance; inside $S$, $d=0$. The nominal film thickness $t$ is the thickness on a surface that the gas has always reached.

Growth is ideal: every surface still connected to the reservoir advances along its normal at the same rate, and every other surface stops. The precursor is point-like, each dose saturates, and the walls are rigid. Cavities already sealed at $t=0$ are excluded.

The reachable gas $A_t$ is the part of the remaining gas connected to the reservoir. The closure thickness of a point is

$$\tau(x)=\sup_{\text{paths from reservoir to }x}\;\min_{y\in\text{path}}d(y).$$

It is the bottleneck of the widest route to $x$. Since $x$ lies on every such path, $\tau(x)\le d(x)$. The result to be derived is:

- if $\tau(x)=d(x)$, film covers $x$ at thickness $d(x)$;
- if $\tau(x)<d(x)$, $x$ ends in a void that froze at thickness $\tau(x)$.

Thresholding $d$ without the connectivity condition would let film grow inside sealed voids until they vanished.

## Why one distance map is enough

When a void freezes, the growing surface is no longer a full level set of $d$. One might therefore expect to need a new distance map. The following argument shows that the old one remains valid.

Suppose that $A_t$ is the component of $\{d>t\}$ joined to the reservoir, which is true at $t=0$. Take $x\in A_t$. The triangle inequality gives $d(y)\ge d(x)-|x-y|$. Every $y$ in the open ball of radius $d(x)-t$ about $x$ therefore has $d(y)>t$. The ball is connected and contains $x$, so it lies in $A_t$. Hence the distance from $x$ to the complement of $A_t$ is at least $d(x)-t$.

For the opposite bound, let $q$ be the wall point nearest to $x$. On the segment from $x$ to $q$, take the point $p$ at distance $d(x)-t$ from $x$. It is a distance $t$ from $q$, so $d(p)\le t$ and $p\notin A_t$. Together,

$$\operatorname{dist}(x,A_t^{\,c})=d(x)-t .$$

A further thickness $s$ leaves those points of $A_t$ for which $d(x)-t>s$, that is, $d(x)>t+s$. The reservoir component of $\{d>t+s\}$ is a connected subset of $\{d>t\}$ that meets the reservoir, so it already lies in $A_t$. It is therefore $A_{t+s}$, and the assumed form holds at all later thicknesses.

A point belongs to $A_t$ if and only if some path to it has $\min d>t$, which means $\tau(x)>t$. If $\tau(x)=d(x)$, the point stays reachable until film arrives at $t=d(x)$. If $\tau(x)<d(x)$, access ends at $t=\tau(x)$, before film arrives. This proves the criterion.

## The scheme on a grid

Cells have side $h$ in $n$ dimensions, and a cell is solid if its centre lies in $S$. Gas cells connect through faces only. The top layer represents the reservoir, so all its gas cells are starting points. Let $D$ be the distance from a gas cell centre to the nearest solid cell centre, and set $d_h=D-h/2$. The half cell places a flat, grid-aligned wall on the cell face.

The stepwise form follows the deposition:

```
d = distance_to_solid_centres - h/2
open = flood_from_top(d > 0)
for t in t_1 < t_2 < ... :
    new  = flood_from_top(open and d > t)
    lost = open and not new and d > t
    freeze[lost] = t
    open = new
```

A void cell is recorded at the first $t_k\ge\tau$. Cells with $\tau<d\le t_k$ are counted as film, so the recorded void is slightly too small, by less than one step in the threshold. If a step is one deposition cycle, this means that a cycle which begins with the neck open is completed inside the cavity.

The step-free form computes $\tau$ directly:

```
tau = 0 everywhere
for each gas cell i in top layer:
    tau[i] = d[i]; push i with priority tau[i]
while queue is not empty:
    i = pop cell of largest tau
    for each face neighbour j, gas, with tau[j] = 0:
        tau[j] = min(tau[i], d[j])
        push j with priority tau[j]
void = (tau > 0) and (tau < d)
```

Cells leave the queue in non-increasing order of $\tau$, because a pushed value never exceeds the value just popped. The first neighbour to reach $j$ therefore offers the largest possible bottleneck, and no later neighbour can improve it.

Two touching void cells $i,j$ have the same $\tau$. Extending the best route to $j$ by one cell gives $\tau_i\ge\min(\tau_j,d_i)$. If $\tau_j\ge d_i$, this would give $\tau_i\ge d_i$, contradicting that $i$ is void. Hence $\tau_i\ge\tau_j$, and exchanging the labels gives equality. Each connected void thus carries one closure thickness.

For $N$ cells and $M$ thickness steps, the flooding costs $O(MN)$ in the stepwise form and $O(N\log N)$ with a binary heap. A linear-time distance transform adds $O(N)$. Memory is $O(N)$ in both cases.

On a random cavity of $160\times160$ cells, with thickness steps of 0.37 cell, the two forms agreed cell by cell once $\tau$ was rounded up to the next step. They left 32 frozen regions, most of them too shallow to pass the rounding filter derived below. The filter keeps 7 of these stepwise regions but 6 voids of the step-free map: cells counted as film during the closing step can split one void into two.

## Discretisation error and stability

Solid cell centres belong to $S$, so $D\ge d$. For an upper bound, let $q$ be the nearest wall point and suppose that a ball of radius $\sqrt n\,h/2$ fits inside the solid and touches the wall at $q$. Its centre $c$ is at distance $d+\sqrt n\,h/2$ from $x$. The cell containing $c$ has its own centre within $\sqrt n\,h/2$ of $c$, hence inside the ball and solid. Therefore $D\le d+\sqrt n\,h$, and

$$-\tfrac12h\;\le\;d_h-d\;\le\;\left(\sqrt n-\tfrac12\right)h .$$

The upper bound requires the ball to fit. At a sharp solid edge it does not, and the bound can be exceeded: slightly at a right-angled edge turned against the grid, and more at a sharper one. The mouth edges of the trench below lie on cell corners. The nearest solid centre is then only $h/\sqrt2$ from the edge, so the bound still holds there. The estimates that follow assume that it holds everywhere.

Now follow a continuous path through the cells it crosses, after a small shift to avoid edges and corners. Each cell centre is within $\sqrt n\,h/2$ of the path, so

$$\tau_h\ge\tau-\tfrac12\sqrt n\,h-\tfrac12h .$$

Conversely, join the centres of a cell path by straight lines. Each point on them is within $h/2$ of a centre, so $d$ there is at least $d_h-(\sqrt n-\tfrac12)h-\tfrac12h=d_h-\sqrt n\,h$. Hence $\tau\ge\tau_h-\sqrt n\,h$. Since $(\sqrt n+1)/2\le\sqrt n$,

$$|\tau_h-\tau|\le\sqrt n\,h .$$

A truly filled point has $\tau=d$, but rounding may give it $d_h>\tau_h$. From the bounds above,

$$d_h-\tau_h\le\left(\sqrt n-\tfrac12\right)h+\tfrac12(\sqrt n+1)h=\tfrac32\sqrt n\,h .$$

Components that nowhere exceed this value cannot be distinguished from rounding along a seam and are discarded. A real void that is equally shallow is discarded with them; a finer grid is the remedy.

The method is also stable against errors in the image. If the wall is misplaced so that $d$ changes by at most $b$ everywhere, every path minimum changes by at most $b$, and so does $\tau$. A void point with $d-\tau>2b$ and $\tau>b$ therefore remains void. If $\tau\le b$, the error may seal the neck before growth starts, and the cavity is then excluded from the map.

## Reference solution for a smooth trench

Consider a long symmetric trench with half-width $w(z)$, where $z$ is the depth. Any route to the bottom crosses the plane of a neck of half-width $a$, where $d\le a$. The neck thus limits $\tau$ to $a$. If several necks lie above a void, the narrowest sets its closure, provided the axis between them is nowhere closer to a wall.

On the right-hand wall, $w(z)-x$ is positive on the gas side. Its gradient is $(-1,w')$, so with $Q=\sqrt{1+w'^2}$ the film surface is

$$x_t=w-\frac tQ,\qquad z_t=z+\frac{t\,w'}Q .$$

Differentiating, and using $(w'/Q)'=w''/Q^3$ and $(1/Q)'=-w'w''/Q^3$,

$$\frac{dz_t}{dz}=1+\frac{t\,w''}{Q^3},\qquad \frac{dx_t}{dz}=w'\left(1+\frac{t\,w''}{Q^3}\right).$$

While the bracket is positive, the film surface is a single-valued curve of slope $w'$. At fixed depth it moves at the rate $-1/Q-w'(w'/Q)=-Q<0$, so successive surfaces do not cross. By symmetry the right wall is the nearer one for $x>0$. If the floor is farther away than $t$, the area of a void per unit trench length, with the integral taken only over the depths of that void, is

$$A=2\int_{x_t>0}x_t\,dz_t .$$

## Worked example: a two-tier trench

The half-widths are 30 nm at the mouth, 42 nm at the upper bow (depth 120 nm), 24 nm at the tier joint (300 nm), 36 nm at the lower bow (420 nm) and 20 nm at the bottom (600 nm). Half cosine waves join them, so $w'=0$ at each of these depths. The film grows 0.1 nm per cycle.

The most negative $w''$ is $-\tfrac{12}{2}(\pi/120)^2\approx-0.0041$ nm$^{-1}$. For $t\le30$ nm the bracket above stays above 0.87, so the area formula applies.

The joint closes first, at 24 nm or 240 cycles, and leaves a void of 3125 nm². The upper tier remains open and continues to fill until the mouth closes at 30 nm, or 300 cycles, leaving 2978 nm². Each half cosine wave has the mean of its end values, so the trench section is

$$2(36\cdot120+33\cdot180+30\cdot120+28\cdot180)=37800\ \text{nm}^2,$$

and the void fraction is $(2978+3125)/37800=16.1\,\%$.

The grid gives:

| $h$ (nm) | $\tau_h$ upper, lower (nm) | areas (nm²) | void fraction |
|---|---|---|---|
| 1 | 29.500, 23.500 | 3060, 3198 | 16.56 % |
| 0.5 | 29.750, 23.750 | 3016, 3166 | 16.35 % |
| 0.25 | 29.875, 23.875 | 2989, 3140 | 16.22 % |

The deficit of $h/2$ in $\tau_h$ has a simple origin. The axis is a cell face, so the best cell centre is $h/2$ off axis. At a neck the first solid centre is at $a+h/2$. Thus $D=a$ and $d_h=a-h/2$. At $h=0.5$ nm, the stepwise flood accordingly records cycles 298 and 238.

The upper void begins at the mouth as a thin cusp, which the grid cuts off. There $w\approx a+\kappa z^2$ with $\kappa=\tfrac{12}{4}(\pi/120)^2=0.00206$ nm$^{-1}$. The solid boundary first steps outward by a cell when $\kappa z^2=h/2$, at $z=15.6$, 11.0 and 7.8 nm on the three grids. The computed voids start at 16.0, 11.0 and 7.8 nm. The top of a void should therefore not be read from a coarse grid, even when its area is good.

The restart property was tested at $t=27$ nm, after the lower void had frozen and while the upper tier was open. On the 0.5 nm grid, a distance map recomputed from the film surface differed from $d_h-t$ by between $-0.244$ and $0.219$ nm, less than half a cell.

## A three-dimensional case

The same scheme applies to a spherical cavity of radius $R=20$ cells below a cylindrical neck of radius $r=6$ cells. The neck closes at $t=r$. Measure the angle $\theta$ from the neck axis at the sphere's centre, and let $\theta_0=\arcsin(r/R)$ be the angle of the rim. For $\theta\ge\theta_0$ the sphere is the nearest wall, and the void radius is $R-r$. For $\theta<\theta_0$ the rim is nearest:

$$\rho^2-2\rho R\cos(\theta-\theta_0)+R^2=r^2 .$$

The smaller root is the void outline, which has a small cusp towards the neck. The volume $\tfrac{2\pi}{3}\int_0^\pi\rho^3\sin\theta\,d\theta$ equals that of a sphere of radius 14.011 cells. The grid gives 14.087 cells, with $\tau_h=5.50$ cells.

## Physical limits of the model

The film is now taken as Al₂O₃ grown from trimethylaluminium and water at 473 K. The rough inputs are a precursor diameter of 0.6 nm, a film density of 3.0 g/cm³ and a precursor pressure of 0.1 Torr for 1 s.

**Molecular size.** A neck excludes the precursor once its gap equals the molecular diameter, 0.3 nm of film thickness before ideal closure. The added void area is about the void's wall length times 0.3 nm: $458\times0.3\approx137$ nm² for the upper void. The area formula at $t=29.7$ nm gives 3116 nm², or 4.6 % more than ideal; the lower void also grows by 4.6 %. These figures still let the tapered seam below each void close completely. If growth also stops wherever the gap has fallen to 0.6 nm, a seam of that width remains below each void. It adds about 43 nm² and 24 nm², and the increases become about 6.1 % and 5.4 %.

**Thickness loss with depth.** Keep the closure thickness at each neck fixed, but make the film 5 % thinner inside the void, cutting the area at the neck planes. The upper void then grows by 23.6 % to 3680 nm² and the lower by 18.8 % to 3713 nm². The void fraction becomes $7393/37800=19.6\,\%$. With the assumed 5 %, this outweighs the effect of molecular size.

**Precursor supply.** The mean free path of the precursor gas is about 0.3 mm, far more than the trench width, so flow in the trench is molecular. The flux onto an opening is $p/\sqrt{2\pi mk_BT}$. To supply $u$ molecules per unit area to a wall of length $L_w$ behind a gap $g$ of transmission $W$, the exposure must be

$$p\,t_{\rm p}=\sqrt{2\pi mk_BT}\;\frac{uL_w}{gW},$$

where $t_{\rm p}$ is the pulse time, if every transmitted molecule sticks.

For a slit of length $\ell$, measured in gaps, $W$ follows from diffuse reflection. In the cross-section, the sine of the emission angle from the wall normal is uniform on $(-1,1)$. The displacement $s$ along the slit then has density $K(s)=\tfrac12(1+s^2)^{-3/2}$. The probability $P(x)$ of leaving at the far end from wall position $x$ satisfies

$$P(x)=\int_0^\ell K(x-x')P(x')\,dx'+\frac12\left[1-\frac{\ell-x}{\sqrt{1+(\ell-x)^2}}\right].$$

Averaging over entry height, the fraction crossing without a collision is $\int_0^1 y\,(y^2+\ell^2)^{-1/2}dy=\sqrt{1+\ell^2}-\ell$. Minus the derivative of this expression with respect to length is the density of first wall hits, so

$$W=\sqrt{1+\ell^2}-\ell+\int_0^\ell\left[1-\frac{x}{\sqrt{1+x^2}}\right]P(x)\,dx .$$

For $\ell=5$ this gives 0.3564; following random molecular paths gives 0.3558.

At the last usable gap of 0.6 nm, the neck is represented by a uniform slit as long as the stretch where the gap is below 1.2 nm. For the lower void this is 28.0 nm, with $W=0.084$. Each precursor molecule brings one aluminium atom, so $u$ is the number of aluminium atoms per unit area in 0.1 nm of film, about 3.5 nm⁻². With this value and $L_w=480$ nm, the required exposure is 0.018 Torr s; for the upper void it is 0.012 Torr s. These figures treat the molecules as points. A molecule 0.6 nm across has no free height left in a 0.6 nm gap, so the real need is larger and grows without limit as the gap shrinks to that size. The supplied 0.1 Torr s exceeds both point-molecule figures, but this does not prove that the supply lasts until size exclusion. A pulse of 0.001 Torr s would fall well short of both, and starvation would then set in before molecular size closes the neck. These are order-of-magnitude estimates. The real gap widens along the neck, so the uniform slit understates the flow. For point molecules in the flared lower neck, $W$ referred to the 0.6 nm gap is about 0.14 rather than 0.084, and the exposure is about 0.011 Torr s. Against this, some transmitted molecules return.

**Relation to real devices.** The widths and the growth per cycle are round values in the regime of deep etched memory structures, but real stacks can be several micrometres deep, much deeper than this trench. Real films depart from uniform thickness, and the 5 % case shows how strongly that assumption can affect the void.

## Failure modes in use

- **Top layer below some of the solid.** The top layer must lie above all solid. Every route from the reservoir then crosses it, and above the mouth the wall distance only grows upwards, so a taller headspace does not change $\tau$ in the cavity. If the image is cut off lower down, any neck above the cut is missed.
- **Wrong connectivity.** If gas may pass through cell corners, two regions separated by a diagonal line of film remain joined, and closure can be recorded late.
- **Thin partitions.** A solid wall thinner than a cell may contain no cell centre. It then disappears and opens a false route.
- **Missing third dimension.** A two-dimensional section describes a long, uniform trench. In a real cavity, gas may bypass a neck outside the section, so a general cavity needs the three-dimensional map.
- **Non-uniform growth.** If the growth rate depends on depth, orientation or exposure, Euclidean distance no longer gives the arrival thickness, and the restart argument above does not apply.

The numerical output gives the remaining intermediate values.

## Computed results

```
TRENCH (half-widths at mouth, bow, joint, bow, bottom)
half-widths [nm]: 30.0 42.0 24.0 36.0 20.0  at depths [nm]: 0.0 120.0 300.0 420.0 600.0
growth per cycle 0.1 nm; trench section 37800 nm2
continuum upper void: closes at 30.00 nm, area 2978 nm2, height 227.3 nm, wall 458 nm
continuum lower void: closes at 24.00 nm, area 3125 nm2, height 238.6 nm, wall 480 nm
GRID RESULTS
h = 1.0 nm: distance error -0.493 to 0.488 nm
  upper: tau 29.500 nm, max d 41.500 nm, area 3060 nm2, depth 16.0-226.0 nm, wall shift 0.180 nm
  lower: tau 23.500 nm, max d 35.500 nm, area 3198 nm2, depth 316.0-536.0 nm, wall shift 0.153 nm
  void fraction 16.56 %; 0 seam artefacts, largest d - tau 0.000 nm
h = 0.5 nm: distance error -0.246 to 0.240 nm
  upper: tau 29.750 nm, max d 41.750 nm, area 3016 nm2, depth 11.0-226.0 nm, wall shift 0.082 nm
  lower: tau 23.750 nm, max d 35.750 nm, area 3166 nm2, depth 311.0-537.5 nm, wall shift 0.086 nm
  void fraction 16.35 %; 0 seam artefacts, largest d - tau 0.000 nm
  stepwise flood: upper void cut off at 29.8 nm, cycle 298
  stepwise flood: lower void cut off at 23.8 nm, cycle 238
  restart at 27 nm: distance mismatch -0.244 to 0.219 nm
h = 0.25 nm: distance error -0.124 to 0.115 nm
  upper: tau 29.875 nm, max d 41.875 nm, area 2989 nm2, depth 7.8-226.5 nm, wall shift 0.025 nm
  lower: tau 23.875 nm, max d 35.875 nm, area 3140 nm2, depth 307.8-537.8 nm, wall shift 0.032 nm
  void fraction 16.22 %; 0 seam artefacts, largest d - tau 0.000 nm
continuum void fraction 16.14 %
OTHER CAVITIES (lengths in cells)
random cavity: 32 frozen regions, both methods agree
bottle R = 20, r = 6: tau 5.50, equivalent void radius 14.087, exact 14.011
NEGLECTED EFFECTS (rough inputs)
T 473 K, precursor 0.1 Torr for 1.0 s, diameter 0.6 nm, film 3.0 g/cm3
uptake 3.54 per nm2 and cycle; mean free path 306 um
slit transmission, length/gap 5: equation 0.3564, Monte Carlo 0.3558
open trench as 60 nm slit: transmission 0.241, exposure 1.55e-04 Torr s
upper: molecule size closes neck at 29.70 nm, area 3116 nm2 (+4.6 %)
  film 5 % thinner inside: area 3680 nm2 (+23.6 %)
  last 0.6 nm gap: neck length 17.0 nm, transmission 0.121, exposure 1.18e-02 Torr s
lower: molecule size closes neck at 23.70 nm, area 3269 nm2 (+4.6 %)
  film 5 % thinner inside: area 3713 nm2 (+18.8 %)
  last 0.6 nm gap: neck length 28.0 nm, transmission 0.084, exposure 1.77e-02 Torr s
exposure supplied per pulse 1.00e-01 Torr s
```
